**Mott's criterion from Thomas-Fermi screening and the Yukawa threshold**

The program tests n_c^(1/3) a = C(κ_c a)², with C = π/[4(3π²)^(1/3)]. Here n_c is the critical electron density, a the effective Bohr radius and κ_c the largest inverse screening length at which a Yukawa potential binds. It asserts the state counting, the long-wave response of the electron gas and the screening charge against direct sums, quadrature or finite differences. It also asserts that the exponential trial function gives κ_c a = 1, and that a twenty-function variational bound agrees with integration of the zero-energy radial equation within 10⁻⁶. The output shows κ_c a = 1.1906 for the accurate threshold, so that n_c^(1/3) a is 0.254 for the trial function and 0.360 for the accurate solution. A grid diagonalization finds a weakly bound state at κa = 1.1, where the exponential finds none, and no bound state at κa = 1.25. For a model material with dielectric constant 10 and effective mass 0.2, the critical densities are 8.8 × 10¹⁷ and 2.5 × 10¹⁸ cm⁻³; both are confirmed by solving the screening condition in SI units.

## Program and output

```python
"""Mott estimate from Thomas-Fermi screening and the Yukawa binding threshold.

Result under test: n_c^(1/3) a = C (kappa_c a)^2, C = pi / (4 (3 pi^2)^(1/3)),
with kappa_c a = 1 (exponential trial function) -> 0.25
and  kappa_c a = 1.1906 (exact Yukawa threshold) -> 0.36.
Symbols: n electron density, a effective Bohr radius, kappa inverse screening
length, kF Fermi wave number, mu chemical potential. Unless SI is stated,
lengths are in a and energies in hbar^2/(m* a^2), called Ha* (= 2 Ry*).
Binding functional, x = kappa r, u(0) = 0:
R[u] = 2 int exp(-x) u^2/x dx / int u'^2 dx; a state is bound if kappa < R[u].
"""
import mpmath as mp
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

pi = np.pi


def half_line(f):
    """Integral from 0 to infinity, split to resolve slow tails."""
    return quad(f, 0, 20, limit=200)[0] + quad(f, 20, np.inf, limit=200)[0]


# ---- free-electron gas: state counting and static response ----
radius = 40.5
m = np.arange(-41, 42)
m2 = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
electrons = 2 * np.count_nonzero(m2 < radius**2)      # cube of unit side
assert abs((3 * pi**2 * electrons)**(1/3) / (2 * pi * radius) - 1) < 1e-3


def response(q, kF):
    """Minus the static density response, from the sum over occupied states."""
    f = lambda k: k * np.log(abs((q + 2*k) / (q - 2*k)))
    parts = quad(f, 0, q/2, limit=200)[0] + quad(f, q/2, kF, limit=200)[0]
    return parts / (pi**2 * q)


assert abs(response(0.02, 1.0) / (1 / pi**2) - 1) < 1e-4

# Yukawa potential: screening charge and linearized Poisson equation
kap = 1.3
charge = half_line(lambda r: kap**2 * r * np.exp(-kap * r))
assert abs(charge - 1) < 1e-7
phi = lambda r: np.exp(-kap * r) / r
r0, h0 = 0.8, 1e-3
lap = ((r0+h0)*phi(r0+h0) - 2*r0*phi(r0) + (r0-h0)*phi(r0-h0)) / (h0**2 * r0)
assert abs(lap / (kap**2 * phi(r0)) - 1) < 1e-5


# ---- binding functional evaluated by quadrature ----
def quotient(u, du):
    top = 2 * half_line(lambda x: np.exp(-x) * u(x)**2 / x)
    return top / half_line(lambda x: du(x)**2)


def quotient_exponential(s):
    return quotient(lambda x: x * np.exp(-s*x),
                    lambda x: (1 - s*x) * np.exp(-s*x))


for s in (0.2, 0.5, 1.1):
    assert abs(quotient_exponential(s) - 8*s / (1 + 2*s)**2) < 1e-6
best = minimize_scalar(lambda s: -quotient_exponential(s),
                       bounds=(0.1, 2), method="bounded")
kappa_trial, s_best = -best.fun, best.x
assert abs(kappa_trial - 1) < 1e-6 and abs(s_best - 0.5) < 1e-3


def trial_energy(lam, kappa):
    """Energy of the normalized exponential exp(-lam r), by quadrature."""
    norm = 4 * lam**3
    kinetic = half_line(lambda r: ((1 - lam*r) * np.exp(-lam*r))**2) / 2
    potential = half_line(lambda r: r * np.exp(-(2*lam + kappa) * r))
    return norm * (kinetic - potential)


lams = np.linspace(0.1, 1.5, 57)
e_trial_09 = min(trial_energy(l, 0.9) for l in lams)
e_trial_11 = min(trial_energy(l, 1.1) for l in lams)
assert e_trial_09 < 0 < e_trial_11
assert abs(trial_energy(0.7, 0.9) - (0.7**2/2 - 4*0.7**3/(1.4+0.9)**2)) < 1e-6

# function that saturates at large distance, and its normalizable relatives
one_function = quotient(lambda x: 1 - np.exp(-x), lambda x: np.exp(-x))
assert abs(one_function - 4 * np.log(4/3)) < 1e-6


def quotient_damped(eta):
    return quotient(lambda x: np.exp(-eta*x) - np.exp(-(1+eta)*x),
                    lambda x: (1+eta)*np.exp(-(1+eta)*x) - eta*np.exp(-eta*x))


damped = {eta: quotient_damped(eta) for eta in (0.1, 0.01)}
for eta, value in damped.items():
    formula = 4*(1+2*eta)*np.log((2+2*eta)**2 / ((1+2*eta)*(3+2*eta)))
    assert abs(value - formula) < 1e-6
assert 1 < damped[0.1] < damped[0.01] < one_function


# ---- threshold from the basis 1 - exp(-j x) ----
def basis_matrices(size):
    j = np.arange(1, size + 1, dtype=float)
    i = j[:, None]
    return i*j / (i+j), 2 * np.log((1+i) * (1+j) / (1+i+j))


T2, W2 = basis_matrices(2)
for i in (1, 2):
    for j in (1, 2):
        t = half_line(lambda x: i * j * np.exp(-(i+j)*x))
        w = 2 * half_line(lambda x: np.exp(-x) / x
                          * (1 - np.exp(-i*x)) * (1 - np.exp(-j*x)))
        assert abs(t - T2[i-1, j-1]) < 1e-7 and abs(w - W2[i-1, j-1]) < 1e-7
vals, vecs = eigh(W2, T2)
two_functions, mix = vals[-1], vecs[1, -1] / vecs[0, -1]


def largest_root(size):
    """Largest root of det(W - kappa T) = 0; 80 digits, as T is near singular."""
    with mp.workdps(80):
        T, W = mp.matrix(size, size), mp.matrix(size, size)
        for i in range(1, size + 1):
            for j in range(1, size + 1):
                T[i-1, j-1] = mp.mpf(i * j) / (i + j)
                W[i-1, j-1] = 2 * mp.log(mp.mpf((1+i) * (1+j)) / (1+i+j))
        inverse = mp.inverse(mp.cholesky(T))
        roots = mp.eigsy(inverse * W * inverse.T, eigvals_only=True)
        return float(max(roots[k] for k in range(size)))


six_functions, twenty_functions = largest_root(6), largest_root(20)
assert abs(largest_root(2) - two_functions) < 1e-10


# ---- threshold from the zero-energy radial equation ----
def outer_slope(kappa):
    x0 = 1e-6
    rhs = lambda x, y: [y[1], -2 / kappa * np.exp(-x) / x * y[0]]
    sol = solve_ivp(rhs, (x0, 40), [x0 - x0**2/kappa, 1 - 2*x0/kappa],
                    method="DOP853", rtol=1e-11, atol=1e-13)
    return sol.y[1, -1]


kappa_c = brentq(outer_slope, 1.0, 1.4, xtol=1e-11)
assert abs(twenty_functions - kappa_c) < 1e-6
assert one_function < two_functions < six_functions < twenty_functions
assert two_functions < kappa_c


# ---- bound states on a grid, on both sides of the threshold ----
def grid_ground_energy(kappa, h=0.02, box=150.0):
    r = h * np.arange(1, int(round(box / h)))
    diag = 1 / h**2 - np.exp(-kappa * r) / r
    off = np.full(len(r) - 1, -0.5 / h**2)
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


e_grid_11, e_grid_125 = grid_ground_energy(1.1), grid_ground_energy(1.25)
assert e_grid_11 < 0 < e_grid_125

# ---- Mott numbers and worked example in SI ----
C = pi / (4 * (3 * pi**2)**(1/3))
eps_r, mass_ratio = 10.0, 0.2
mass = mass_ratio * sc.m_e
a_si = 4*pi*sc.epsilon_0*eps_r*sc.hbar**2 / (mass * sc.e**2)
hartree_eV = sc.hbar**2 / (mass * a_si**2) / sc.e


def density_si(mu_eV):
    return (2 * mass * mu_eV * sc.e / sc.hbar**2)**1.5 / (3 * pi**2)


def kappa_si(mu_eV):
    d = 1e-4 * mu_eV
    slope = (density_si(mu_eV + d) - density_si(mu_eV - d)) / (2*d*sc.e)
    return np.sqrt(sc.e**2 * slope / (sc.epsilon_0 * eps_r))


rows = []
for name, kc in (("trial", kappa_trial), ("exact", kappa_c)):
    mu = brentq(lambda z: kappa_si(z) * a_si - kc, 1e-3, 1.0)
    n = density_si(mu)
    mott = n**(1/3) * a_si
    assert abs(mott / (C * kc**2) - 1) < 1e-6
    assert kappa_si(1.1 * mu) * a_si > kc      # denser gas: kappa exceeds kc
    kF = (3 * pi**2)**(1/3) * mott
    assert abs(kc / (2*kF) - 2 / (pi*kc)) < 1e-6
    rows.append((name, kc, mott, n, mu, kF))
assert round(rows[0][2], 2) == 0.25 and round(rows[1][2], 2) == 0.36
density_ratio = rows[1][3] / rows[0][3]
assert abs(density_ratio / (kappa_c / kappa_trial)**6 - 1) < 1e-5

print(f"prefactor C = {C:.5f} (dimensionless)")
print(f"exponential trial: kappa_c a = {kappa_trial:.5f}, best s = {s_best:.3f}")
print(f"R of 1-exp(-x) = {one_function:.5f} (dimensionless)")
for eta, value in damped.items():
    print(f"R of (1-exp(-x))exp(-eta x), eta = {eta}: {value:.5f}")
print(f"T11, T12, T22 = {T2[0,0]:.7f}, {T2[0,1]:.7f}, {T2[1,1]:.7f}")
print(f"W11, W12, W22 = {W2[0,0]:.7f}, {W2[0,1]:.7f}, {W2[1,1]:.7f}")
print(f"two functions: kappa_c a >= {two_functions:.6f}, c2/c1 = {mix:.4f}")
print(f"six functions: kappa_c a >= {six_functions:.7f}")
print(f"twenty functions: kappa_c a >= {twenty_functions:.7f}")
print(f"radial equation: kappa_c a = {kappa_c:.7f}")
print(f"radial value minus six-function bound = {kappa_c-six_functions:.1e}")
print(f"radial value minus twenty-function = {kappa_c-twenty_functions:.1e}")
print(f"lowest trial energy on scan, kappa a = 0.9: {e_trial_09:.5f} Ha*")
print(f"lowest trial energy on scan, kappa a = 1.1: {e_trial_11:.5f} Ha*")
print(f"scan range of trial exponent: {lams[0]:.1f} to {lams[-1]:.1f} 1/a")
print(f"grid ground energy, kappa a = 1.1: {e_grid_11:.5f} Ha*")
print(f"grid lowest level, kappa a = 1.25: {e_grid_125:.6f} Ha* (box 150 a)")
print(f"example: eps = {eps_r:.0f}, m*/m_e = {mass_ratio}")
print(f"effective Bohr radius a = {a_si*1e9:.4f} nm")
print(f"effective Rydberg = {hartree_eV/2*1e3:.2f} meV")
for name, kc, mott, n, mu, kF in rows:
    print(f"[{name}] n_c^(1/3) a = {mott:.4f} (dimensionless)")
    print(f"[{name}] n_c = {n*1e-6:.3e} cm^-3")
    print(f"[{name}] spacing n_c^(-1/3) = {n**(-1/3)*1e9:.2f} nm")
    print(f"[{name}] screening length = {a_si/kc*1e9:.3f} nm")
    print(f"[{name}] kF a = {kF:.4f}, Fermi energy = {mu*1e3:.2f} meV")
    print(f"[{name}] kappa/(2 kF) = {kc/(2*kF):.3f}")
    ratio = response(kc, kF) / (kF / pi**2)
    print(f"[{name}] response at q=kappa / long-wave limit = {ratio:.3f}")
    depth = kc * np.exp(-1) * hartree_eV * 1e3
    print(f"[{name}] |V| at r=1/kappa = {depth:.2f} meV")
print(f"ratio of critical densities exact/trial = {density_ratio:.3f}")
print("tests ok")
```

Running it gives:

```
prefactor C = 0.25387 (dimensionless)
exponential trial: kappa_c a = 1.00000, best s = 0.500
R of 1-exp(-x) = 1.15073 (dimensionless)
R of (1-exp(-x))exp(-eta x), eta = 0.1: 1.11092
R of (1-exp(-x))exp(-eta x), eta = 0.01: 1.14703
T11, T12, T22 = 0.5000000, 0.6666667, 1.0000000
W11, W12, W22 = 0.5753641, 0.8109302, 1.1755733
two functions: kappa_c a >= 1.190524, c2/c1 = 1.1537
six functions: kappa_c a >= 1.1906112
twenty functions: kappa_c a >= 1.1906124
radial equation: kappa_c a = 1.1906124
radial value minus six-function bound = 1.2e-06
radial value minus twenty-function = 3.4e-09
lowest trial energy on scan, kappa a = 0.9: -0.01595 Ha*
lowest trial energy on scan, kappa a = 1.1: 0.00263 Ha*
scan range of trial exponent: 0.1 to 1.5 1/a
grid ground energy, kappa a = 1.1: -0.00228 Ha*
grid lowest level, kappa a = 1.25: 0.000169 Ha* (box 150 a)
example: eps = 10, m*/m_e = 0.2
effective Bohr radius a = 2.6459 nm
effective Rydberg = 27.21 meV
[trial] n_c^(1/3) a = 0.2539 (dimensionless)
[trial] n_c = 8.834e+17 cm^-3
[trial] spacing n_c^(-1/3) = 10.42 nm
[trial] screening length = 2.646 nm
[trial] kF a = 0.7854, Fermi energy = 16.79 meV
[trial] kappa/(2 kF) = 0.637
[trial] response at q=kappa / long-wave limit = 0.851
[trial] |V| at r=1/kappa = 20.02 meV
[exact] n_c^(1/3) a = 0.3599 (dimensionless)
[exact] n_c = 2.516e+18 cm^-3
[exact] spacing n_c^(-1/3) = 7.35 nm
[exact] screening length = 2.222 nm
[exact] kF a = 1.1133, Fermi energy = 33.73 meV
[exact] kappa/(2 kF) = 0.535
[exact] response at q=kappa / long-wave limit = 0.898
[exact] |V| at r=1/kappa = 23.84 meV
ratio of critical densities exact/trial = 2.849
tests ok
```
